# Ion-flux loss and nonuniformity at an absorbing trench floor: test program

```python
"""
Ion flux on the floor of a long trench with perfectly absorbing sidewalls.

Result under test: for ions whose slope t = v_x/v_z is Gaussian with standard
deviation sigma, the floor flux divided by the incident flux is
    F(xi) = (1/2) { erf[(1/2-xi)/(sqrt(2) s)] + erf[(1/2+xi)/(sqrt(2) s)] },
and its floor average is
    Fbar = erf[1/(sqrt(2) s)] - s sqrt(2/pi) [1 - exp(-1/(2 s^2))].
Symbols: w width, d depth, A = d/w aspect ratio, s = sigma*A,
xi = x/w position from the centre line (-1/2 to 1/2),
sigma^2 = kT/(2E), kT transverse ion temperature, E normal ion energy.
Ions fly straight inside the trench and stick where they first land.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf
from scipy.stats import norm


def floor_flux(xi, s):
    root = np.sqrt(2) * s
    return 0.5 * (erf((0.5 - xi) / root) + erf((0.5 + xi) / root))


def mean_flux(s):
    return (erf(1 / (np.sqrt(2) * s))
            - s * np.sqrt(2 / np.pi) * (1 - np.exp(-1 / (2 * s**2))))


def wall_flux(z, width, sigma):
    """Flux per wall area at depth z, divided by the incident flux."""
    return sigma / np.sqrt(2 * np.pi) * (
        1 - np.exp(-width**2 / (2 * sigma**2 * z**2)))


def gauss(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


def visible_flux(xi, s):
    """Direct integral of the slope density over the visible slopes."""
    return quad(gauss, (xi - 0.5) / s, (xi + 0.5) / s,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = nodes / 2, weights / 2


def moments(s):
    """Floor average and variance of the flux by quadrature over position."""
    values = floor_flux(nodes, s)
    average = weights @ values
    return average, weights @ (values - average)**2


def relative_rms(s):
    average, variance = moments(s)
    return np.sqrt(variance) / average


# Model parameters
temperature_eV, energy_eV = 0.05, 100.0
width, depth = 50e-9, 1000e-9
ion_mass = 40 * constants.atomic_mass
sigma = np.sqrt(temperature_eV / (2 * energy_eV))
aspect = depth / width
s0 = sigma * aspect

# Ray tracing from sampled velocities: no use of sigma or of the formulas
rng = np.random.default_rng(12345)
n_ions = 1_000_000
thermal_speed = np.sqrt(temperature_eV * constants.e / ion_mass)
vz = np.sqrt(2 * energy_eV * constants.e / ion_mass)
vx = thermal_speed * rng.standard_normal(n_ions)
vy = thermal_speed * rng.standard_normal(n_ions)
start = width * (rng.random(n_ions) - 0.5)
time_floor = depth / vz
time_wall = (width / 2 - np.sign(vx) * start) / np.abs(vx)
lands = time_wall > time_floor
floor_x = (start + vx * time_floor)[lands] / width
wall_z = vz * time_wall[~lands]


def check_counts(counts, probabilities):
    spread = np.sqrt(n_ions * probabilities * (1 - probabilities))
    assert np.all(np.abs(counts - n_ions * probabilities) < 5 * spread)


edges = np.linspace(-0.5, 0.5, 11)
counts = np.histogram(floor_x, edges)[0]
expected = np.array([quad(floor_flux, a, b, args=(s0,))[0]
                     for a, b in zip(edges[:-1], edges[1:])])
check_counts(counts, expected)
z_edges = np.linspace(0, 1, 11)
wall_counts = np.histogram(wall_z / depth, z_edges)[0]
wall_expected = np.array([
    2 * aspect * quad(lambda q: wall_flux(q * depth, width, sigma),
                      max(a, 1e-9), b)[0]
    for a, b in zip(z_edges[:-1], z_edges[1:])])
check_counts(wall_counts, wall_expected)
traced_mean = lands.mean()
check_counts(np.array([lands.sum()]), np.array([mean_flux(s0)]))
polar_slope = np.hypot(vx, vy) / vz
polar_error = polar_slope.std() / np.sqrt(n_ions)
assert abs(polar_slope.mean() - sigma * np.sqrt(np.pi / 2)) < 5 * polar_error

# Closed forms against direct integrals, over a wide range of s
for s in (0.05, 0.2, s0, 1.0, 4.0):
    for xi in (0.0, 0.17, 0.38, 0.5):
        assert abs(floor_flux(xi, s) - visible_flux(xi, s)) < 1e-10
    numeric_mean = 2 * quad(lambda x: visible_flux(x, s), 0, 0.5,
                            epsabs=1e-10)[0]
    assert abs(numeric_mean - mean_flux(s)) < 1e-8

# Ions lost from the floor equal ions collected by both walls
wall_total = 2 * aspect * quad(
    lambda q: wall_flux(q * depth, width, sigma), 1e-9, 1)[0]
assert abs(wall_total - (1 - mean_flux(s0))) < 1e-7

# Monotonic fall from centre to corner, and curvature at the centre
profile = np.array([visible_flux(x, s0) for x in np.linspace(0, 0.5, 26)])
assert np.all(np.diff(profile) < 0)
h = 0.01
curvature_numeric = 2 * (visible_flux(h, s0) - visible_flux(0, s0)) / h**2
curvature = -gauss(1 / (2 * s0)) / s0**3
assert abs(curvature_numeric / curvature - 1) < 1e-3

# Narrow beam: linear average loss and single-wall corner layer
assert abs(moments(0.1)[0] - (1 - 0.1 * np.sqrt(2 / np.pi))) < 1e-8
for delta in (0.0, 0.05, 0.1, 0.2, 0.4, 0.5):
    # the neglected far-wall shadow is at most the normal tail beyond 5
    assert abs(visible_flux(0.5 - delta, 0.1)
               - norm.cdf(delta / 0.1)) < 1.01 * norm.sf(5) + 1e-11

# Deep trench: leading corrections; the next order is at most 1/(40 s^4)
s_deep = 10.0
scale = np.sqrt(2 * np.pi) * s_deep
for value, divisor in ((visible_flux(0, s_deep), 24),
                       (moments(s_deep)[0], 12),
                       (visible_flux(0.5, s_deep), 6)):
    assert abs(value * scale - (1 - 1 / (divisor * s_deep**2))) < 3e-6
contrasts = np.array([1 - visible_flux(0.5, s) / visible_flux(0, s)
                      for s in np.linspace(0.2, 5, 60)])
assert np.all(np.diff(contrasts) < 0)
deep_contrast = 1 - visible_flux(0.5, s_deep) / visible_flux(0, s_deep)
assert abs(deep_contrast * 8 * s_deep**2 - 1) < 5e-3

# Relative rms nonuniformity: small-s variance and position of its maximum
alpha = (np.sqrt(2) - 1) / np.sqrt(np.pi)
c = np.sqrt(2 / np.pi)
assert abs(moments(0.08)[1] - (alpha * 0.08 - c**2 * 0.08**2)) < 1e-8
rms_scan = np.array([relative_rms(s) for s in np.linspace(0.03, 3, 300)])
assert np.count_nonzero(np.diff(np.sign(np.diff(rms_scan)))) == 1
s_peak = minimize_scalar(lambda s: -relative_rms(s), bounds=(0.05, 1),
                         method="bounded", options={"xatol": 1e-8}).x
s_peak_formula = alpha / (2 * c**2 - alpha * c)
# the formula neglects the small overlap of the two corner layers
assert abs(s_peak_formula / s_peak - 1) < 0.03


# Gaussian projected angle instead of Gaussian slope, at fixed s
def angle_shift(width_angle, s):
    limit = np.arctan(width_angle / (2 * s)) / width_angle
    return 2 * quad(gauss, 0, limit, epsabs=1e-14)[0] - floor_flux(0, s)


def angle_shift_formula(width_angle, s):
    q = 1 / (2 * s)
    return -2 / 3 * gauss(q) * q**3 * width_angle**2


for trial in (0.01, 0.02):
    assert abs(angle_shift(trial, s0)
               / angle_shift_formula(trial, s0) - 1) < 0.01

# Values of s at which centre and average reach 90 % of the incident flux
s_centre90 = brentq(lambda s: visible_flux(0, s) - 0.9, 0.1, 1)
s_mean90 = brentq(lambda s: moments(s)[0] - 0.9, 0.05, 1)
assert abs(s_centre90 - 1 / (2 * norm.ppf(0.95))) < 1e-8
assert abs(s_mean90 - 0.1 * np.sqrt(np.pi / 2)) < 1e-8

print(f"transverse ion temperature kT = {temperature_eV:.2f} eV")
print(f"normal ion energy E = {energy_eV:.0f} eV")
print(f"trench width w = {width*1e9:.0f} nm")
print(f"trench depth d = {depth*1e9:.0f} nm")
print(f"aspect ratio A = {aspect:.1f} (no unit)")
print(f"slope width sigma = {sigma:.5f} rad = {np.degrees(sigma):.3f} deg")
print(f"mean polar slope, formula = {sigma*np.sqrt(np.pi/2):.5f} (no unit)")
print(f"mean polar slope, traced = {polar_slope.mean():.5f} (no unit)")
print(f"s = sigma*A = {s0:.4f} (no unit)")
print(f"corner-layer length sigma*d = {sigma*depth*1e9:.2f} nm")
print("Floor flux / incident flux (no unit):")
for xi in (0, 0.1, 0.2, 0.3, 0.4, 0.5):
    print(f"  x = {xi*width*1e9:4.1f} nm, x/w = {xi:.1f}: "
          f"F = {floor_flux(xi, s0):.4f}")
print(f"floor average, formula = {mean_flux(s0):.4f} (no unit)")
print(f"floor average, {n_ions} traced ions = {traced_mean:.4f} (no unit)")
print(f"small-s average 1-s*sqrt(2/pi) = {1-s0*c:.4f} (no unit)")
print(f"centre loss = {100*(1-floor_flux(0, s0)):.2f} %")
print(f"average loss = {100*(1-mean_flux(s0)):.2f} %")
print(f"corner loss = {100*(1-floor_flux(0.5, s0)):.2f} %")
print(f"both walls collect, by integration = {100*wall_total:.2f} %")
print(f"contrast 1-F(corner)/F(centre) = "
      f"{1-floor_flux(0.5, s0)/floor_flux(0, s0):.4f} (no unit)")
print(f"relative rms nonuniformity = {100*relative_rms(s0):.2f} %")
print(f"centre curvature d2F/dxi2 = {curvature:.3f} (no unit)")
print(f"wall flux / incident flux at top = "
      f"{sigma/np.sqrt(2*np.pi):.5f} (no unit)")
print(f"wall flux / incident flux at z = d: "
      f"{wall_flux(depth, width, sigma):.5f} (no unit)")
print(f"centre change, Gaussian angle = {angle_shift(sigma, s0):.2e} (no unit)")
print("Same sigma, other aspect ratios (flux ratios no unit, rms in %):")
for ratio in (5, 10, 20, 40, 80):
    s = sigma * ratio
    print(f"  A={ratio:2d} s={s:.4f} centre={floor_flux(0, s):.4f} "
          f"mean={mean_flux(s):.4f} corner={floor_flux(0.5, s):.4f} "
          f"contrast={1-floor_flux(0.5, s)/floor_flux(0, s):.4f} "
          f"rms={100*relative_rms(s):.2f}")
print(f"centre flux 90 %: s = {s_centre90:.4f}, A = {s_centre90/sigma:.2f}")
print(f"average flux 90 %: s = {s_mean90:.4f}, A = {s_mean90/sigma:.2f}")
print(f"rms peak, numerical: s = {s_peak:.4f}, A = {s_peak/sigma:.2f}")
print(f"rms peak, separate-layer formula: s = {s_peak_formula:.4f}")
print(f"rms nonuniformity at peak = {100*relative_rms(s_peak):.2f} %")
print("OK")
```

Printed output:

```
transverse ion temperature kT = 0.05 eV
normal ion energy E = 100 eV
trench width w = 50 nm
trench depth d = 1000 nm
aspect ratio A = 20.0 (no unit)
slope width sigma = 0.01581 rad = 0.906 deg
mean polar slope, formula = 0.01982 (no unit)
mean polar slope, traced = 0.01981 (no unit)
s = sigma*A = 0.3162 (no unit)
corner-layer length sigma*d = 15.81 nm
Floor flux / incident flux (no unit):
  x =  0.0 nm, x/w = 0.0: F = 0.8862
  x =  5.0 nm, x/w = 0.1: F = 0.8682
  x = 10.0 nm, x/w = 0.2: F = 0.8152
  x = 15.0 nm, x/w = 0.3: F = 0.7307
  x = 20.0 nm, x/w = 0.4: F = 0.6219
  x = 25.0 nm, x/w = 0.5: F = 0.4992
floor average, formula = 0.7478 (no unit)
floor average, 1000000 traced ions = 0.7480 (no unit)
small-s average 1-s*sqrt(2/pi) = 0.7477 (no unit)
centre loss = 11.38 %
average loss = 25.22 %
corner loss = 50.08 %
both walls collect, by integration = 25.22 %
contrast 1-F(corner)/F(centre) = 0.4366 (no unit)
relative rms nonuniformity = 15.87 %
centre curvature d2F/dxi2 = -3.614 (no unit)
wall flux / incident flux at top = 0.00631 (no unit)
wall flux / incident flux at z = d: 0.00627 (no unit)
centre change, Gaussian angle = -7.53e-05 (no unit)
Same sigma, other aspect ratios (flux ratios no unit, rms in %):
  A= 5 s=0.0791 centre=1.0000 mean=0.9369 corner=0.5000 contrast=0.5000 rms=12.85
  A=10 s=0.1581 centre=0.9984 mean=0.8738 corner=0.5000 contrast=0.4992 rms=16.60
  A=20 s=0.3162 centre=0.8862 mean=0.7478 corner=0.4992 contrast=0.4366 rms=15.87
  A=40 s=0.6325 centre=0.5708 mean=0.5261 corner=0.4431 contrast=0.2238 rms=7.36
  A=80 s=1.2649 centre=0.3074 mean=0.2999 corner=0.2854 contrast=0.0715 rms=2.19
centre flux 90 %: s = 0.3040, A = 19.23
average flux 90 %: s = 0.1253, A = 7.93
rms peak, numerical: s = 0.2201, A = 13.92
rms peak, separate-layer formula: s = 0.2150
rms nonuniformity at peak = 17.45 %
OK
```
